## Penumbra profile and undercut condition for lift-off

**Geometry.** The substrate, called the floor, is the plane $z=0$. The lip is an opaque sheet of zero thickness that covers the half-plane $x\ge 0$ at height $z=H$. Its straight edge runs along $y$ at $x=0$. The resist that carries the lip ends in a vertical wall at $x=U>0$, and $U$ is the undercut. Thus $x$ is counted from the point below the edge and is positive going into the shadow.

The source is a disc of diameter $D$, parallel to the floor, in the plane $z=H+L$. The distance $L$ is therefore counted from the plane of the lip. The centre of the disc has the lateral coordinates $(X,Y)$, and a negative $X$ puts it on the open side of the edge.

**Premises.**

1. Atoms fly in straight lines and stay on the first surface they meet.
2. All elements of the disc emit at the same rate, with a cosine law about the normal of the disc.
3. Rays are traced to the bare mask and the bare floor, so the deposit does not alter the geometry. Thickness is proportional to the number of atoms received per unit area.
4. The floor film is thinner than $H$ and does not reach the lip from below.

Lift-off is called *clean* when the wall stays bare and the floor film ends short of it. The word is used in this geometric sense throughout.

### Problem 1. Which part of the source does a floor point see?

Find the source points visible from the floor point $(x,0,0)$ with $x<U$. Deduce the position and the width of the penumbra, the strip from which the disc is partly visible.

**Solution.** Take a source point with lateral coordinate $s$ along $x$. The straight line from the floor point to it rises by $H+L$ in all, so it reaches the plane of the lip after the fraction $H/(H+L)$ of its length. It crosses that plane at

$$x_c=x+(s-x)\frac{H}{H+L}=\frac{xL+sH}{H+L}.$$

The ray is open if $x_c<0$. Below the lip an open ray runs between two points that both lie at $x<U$, so the wall does not cut it. The visible source points are those with

$$s<-\frac{xL}{H}. \tag{1}$$

Write $s=X+\xi D/2$, so that $\xi$ runs from $-1$ to $1$ across the disc. Condition (1) becomes $\xi<-u$, with

$$u=\frac{2}{D}\left(X+\frac{xL}{H}\right)=\frac{2L\,(x-x_0)}{HD},\qquad x_0=-\frac{HX}{L}. \tag{2}$$

For $u\le-1$ the whole disc is visible, and for $u\ge1$ it is hidden. The penumbra is the strip $-1<u<1$. It is centred on $x_0$ and has the width

$$w=\frac{HD}{L}. \tag{3}$$

Its open-side end, $x_0-w/2$, will be called the shoulder, and its shadow-side end, $x_0+w/2$, the toe. For a centred source, $X=0$, equation (2) reduces to $u=2xL/(HD)$.

> **Margin: no small angle was used.** Equations (1) to (3) follow from similar triangles between parallel planes. An offset $X$ therefore moves the penumbra without stretching it, and moves it in the direction opposite to the source. The offset $Y$ along the edge has dropped out, because the coordinate $y$ of the crossing point has no bearing on whether the lip is hit.

### Problem 2. Where does the arccosine come from?

Find the fraction $f$ of the area of the disc that is visible from a point of the penumbra.

**Solution.** Measure lengths in the source plane in units of the radius $D/2$. The disc then has area $\pi$, and its chord at the coordinate $\xi$ has length $2\sqrt{1-\xi^2}$. The visible part is the circular segment $-1\le\xi<-u$. The chord length is even in $\xi$, so this segment has the same area as the one from $u$ to $1$:

$$f(u)=\frac{2}{\pi}\int_u^1\sqrt{1-\xi^2}\,d\xi. \tag{4}$$

Substitute $\xi=\cos\varphi$ and put $\theta=\arccos u$, with $0\le\theta\le\pi$. In this range $\sin\varphi\ge0$, and

$$f=\frac{2}{\pi}\int_0^\theta\sin^2\varphi\,d\varphi=\frac{\theta-\sin\theta\cos\theta}{\pi}.$$

With $\cos\theta=u$ and $\sin\theta=\sqrt{1-u^2}$ this is

$$\boxed{f(u)=\frac{\arccos u-u\sqrt{1-u^2}}{\pi},\qquad -1\le u\le1.} \tag{5}$$

The values at the shoulder, the centre and the toe are $f(-1)=1$, $f(0)=1/2$ and $f(1)=0$. Outside the penumbra, $f$ is continued by $1$ on the open side and by $0$ in the shadow.

> **Margin: the sign of $u$.** Since $\arccos(-u)=\pi-\arccos u$, equation (5) obeys $f(-u)=1-f(u)$. The profile is point-symmetric about its half-height point. If $x$ is counted towards the open side instead, the visible fraction is $1-f$, so the direction of the axis is part of the formula.

### Problem 3. When is a fraction of area a fraction of thickness?

Let $t(x)$ be the thickness at a floor point and $t_0$ the thickness that the same point would receive without the mask. Bound the difference between $F=t/t_0$ and the area fraction $f$.

**Solution.** Put $Z=L+H$. A source element at lateral distance $\rho$ from the floor point is at the distance $r=\sqrt{Z^2+\rho^2}$ from it. Its contribution carries one cosine for emission, one cosine for incidence, and the factor $1/r^2$. Source and floor are parallel, so both cosines equal $Z/r$, and the weight per unit source area is proportional to

$$g(\rho)=\frac{Z^2}{(Z^2+\rho^2)^2}.$$

Let $g_v$ and $g_h$ be the mean values of $g$ over the visible and the hidden part of the disc, and put $q^2=g_v/g_h$ with $q>0$. Then

$$F=\frac{g_vf}{g_vf+g_h(1-f)}=\frac{q^2f}{1+(q^2-1)f}.$$

For $q=1$ the two fractions coincide. For any other fixed $q$, the difference $F-f$ vanishes at $f=0$ and $f=1$ and has its extremum where

$$\frac{\partial F}{\partial f}=\frac{q^2}{[1+(q^2-1)f]^2}=1.$$

This gives $f=1/(1+q)$ and $F=q/(1+q)$. Hence $|F-f|\le|q-1|/(q+1)$.

Both means lie between the smallest and the largest weight on the disc. If $\rho$ ranges from $\rho_1$ to $\rho_2$ over the disc, $q$ therefore lies between $1/\kappa$ and $\kappa$, where $\kappa=(Z^2+\rho_2^2)/(Z^2+\rho_1^2)$. It follows that

$$|F-f|\le\frac{\kappa-1}{\kappa+1}=\frac{\rho_2^2-\rho_1^2}{2Z^2+\rho_1^2+\rho_2^2}.$$

Let $d$ be the lateral distance from the floor point to the centre of the disc. For $d\ge D/2$ the limits are $\rho_1=d-D/2$ and $\rho_2=d+D/2$, and the bound equals $dD/(Z^2+d^2+D^2/4)$. For $d<D/2$ we have $\rho_1=0$ and $\rho_2<D$, and the bound is below $D^2/(2Z^2)$. Both cases are covered by

$$|F-f|<\frac{D\,\max(d,\,D/2)}{Z^2}. \tag{6}$$

Equation (5) is thus the thickness fraction $t/t_0$, with an absolute error below the right side of (6).

> **Margin: the weight does not move the toe.** The weight $g$ is positive over the whole disc. Consequently $F$ vanishes where $f$ vanishes and equals $1$ where $f$ equals $1$. The shoulder and the toe stay where Problem 1 put them, whatever the size of the bound (6).

### Problem 4. How wide is the edge, and how does it end?

Take $t=t_0f$ with $t_0$ constant across the penumbra. Find the steepest slope, the distance between the levels $9/10$ and $1/10$, the form of the toe, and the cross-section of film that lies beyond $x_0$.

**Solution.** Differentiating (4) and using $du/dx=2/w$ gives

$$\frac{df}{du}=-\frac{2}{\pi}\sqrt{1-u^2},\qquad \frac{dt}{dx}=-\frac{4t_0}{\pi w}\sqrt{1-u^2}. \tag{7}$$

The slope is proportional to the chord that the edge cuts across the source. It is steepest at $x_0$, where the chord is a diameter. The tangent at that point falls from $t_0$ to zero over the distance $\pi w/4$.

By (7), $f$ decreases monotonically, so $f(u)=1/10$ has a single root. Solving (5) numerically gives $u_1=$ 0.687. By the point symmetry, the level $9/10$ lies at $-u_1$. The two levels are $2u_1$ apart in $u$, which is the distance $u_1w$ on the floor.

Near the toe put $u=1-\varepsilon$, and substitute $\xi=1-\eta$ in (4):

$$f=\frac{2}{\pi}\int_0^\varepsilon\sqrt{\eta}\,\sqrt{2-\eta}\,d\eta.$$

The second root lies between $\sqrt{2-\varepsilon}$ and $\sqrt2$, so

$$f\to\frac{4\sqrt2}{3\pi}\,\varepsilon^{3/2}\qquad(\varepsilon\to0). \tag{8}$$

The film ends at a finite position and meets the floor with zero slope.

For the cross-section, integrate by parts with (7). The boundary term $uf$ vanishes at both ends:

$$\int_0^1f\,du=\frac{2}{\pi}\int_0^1u\sqrt{1-u^2}\,du=\frac{2}{3\pi}.$$

Since $dx=(w/2)\,du$, the film beyond $x_0$ has the cross-section $t_0w/(3\pi)$. By the point symmetry, the same amount is missing on the open side. A square step at $x_0$ therefore holds as much material as the graded edge.

> **Margin: which width limits the undercut?** The steepest tangent reaches the floor at $u=\pi/4$, where the film still has the fraction 0.0577 of its full thickness. A wall placed there, or at the level $1/10$, is touched by the film. The position that has to be cleared is the toe, $u=1$.

### Problem 5. How deep must the undercut be?

Find the condition for a bare wall, and the height to which the wall is coated when the condition fails. Then require clean lift-off for a lip facing either way.

**Solution.** The wall point at height $z$, with $0\le z<H$, lies a distance $H-z$ below the lip. The argument of Problem 1 applies to it with $x$ replaced by $U$ and $H$ by $H-z$, while $L$ is unchanged. It sees the source points with

$$s<-\frac{UL}{H-z}.$$

The smallest $s$ on the disc is $X-D/2$. The wall point therefore receives atoms if

$$U<\frac{(H-z)(D/2-X)}{L}. \tag{9}$$

For $X\ge D/2$ the right side is zero or negative. The whole source then lies on the covered side, and no atom travels under the lip. For $X<D/2$ the right side is largest at the foot of the wall, $z=0$, where it equals the position of the toe:

$$x_{\rm toe}=x_0+\frac{w}{2}=\frac{H(D/2-X)}{L}. \tag{10}$$

If $U>x_{\rm toe}$, the floor film ends short of the wall, and (9) fails at every height, so the wall is bare. If $U=x_{\rm toe}$, the toe touches the foot of the wall. If $U<x_{\rm toe}$, inequality (9) holds from the floor up to

$$z_w=H\left(1-\frac{U}{x_{\rm toe}}\right), \tag{11}$$

and the wall carries a coating that is joined to the floor film.

A lip facing the other way covers $x\le0$. It is the mirror image of the first, so its toe lies a distance $H(D/2+X)/L$ under it. Both orientations are clean when $U$ exceeds the larger of the two distances:

$$\boxed{U>U_{\min}=\frac{H\,(|X|+D/2)}{L}.} \tag{12}$$

> **Margin: what the modulus means.** For a single lip the signed expression (10) decides. The modulus in (12) appears because one undercut has to serve both orientations. The first term, $H|X|/L$, is the shift of the penumbra, and the second, $HD/(2L)$, is half its width. The shift is the larger term once $|X|>D/2$.

> **Margin: what the condition does not depend on.** The derivation used visibility and made no use of the weight $g$. Condition (12) therefore holds for any emission law and any distribution of brightness that send atoms from the whole disc towards the lip.

### Problem 6. Which offset counts in a pattern?

Apply the condition (a) to an opening of width $W$ between two parallel lips, and (b) to straight lips of all directions within a distance $R$ of the axis of the source.

**Solution.** (a) Let the centre of the source be offset by $X_m$ from the midline of the opening. Its offsets from the two edges are $X_m-W/2$ and $X_m+W/2$. The limiting ray of each lip passes next to that lip's own edge, inside the opening, so the other lip does not stop it. Equation (10) and its mirror image give the two distances

$$\frac{H\,(D/2+W/2\mp X_m)}{L}.$$

The larger is $H(|X_m|+W/2+D/2)/L$. This is (12) with $|X|=|X_m|+W/2$, the offset measured from the lip that is farther from the source.

(b) Let $\mathbf p$ be the lateral position of a point of an edge, measured from the axis of the source. Let $\mathbf n$ be the unit vector in the plane of the lip that is normal to the edge and points into the shadow. By Problem 1 the component of the offset along the edge drops out, and $X=-\mathbf p\cdot\mathbf n$. Hence $|X|\le|\mathbf p|\le R$. The toe (10) lies deepest for a lip at the rim whose shadow side points radially outwards. The whole pattern is clean if

$$U>\frac{H\,(R+D/2)}{L}. \tag{13}$$

Conversely, a given undercut $U>HD/(2L)$ clears lips of all directions inside the radius

$$R_c=\frac{UL}{H}-\frac{D}{2}. \tag{14}$$

> **Margin: which wall is coated first.** By (a), the toe lies deeper under the lip that is farther from the source. In an opening with $X_m\ne0$, the outer wall, which faces the axis, is therefore the first to be coated as the undercut is reduced.

### Problem 7. Which height is $H$ when the lip has a thickness?

Let the lip be a slab with a vertical face at $x=0$, reaching from $z=H$ up to $z=H+h$, with $0<h<L$. The source stays where it is. Find what changes in the profile and in the undercut condition.

**Solution.** A straight ray clears the slab if it clears both the lower and the upper edge of the face. The upper edge is at the height $H+h$ and at the distance $L-h$ from the source plane. Condition (1), written for each edge, gives

$$s<-\frac{xL}{H}\qquad\text{and}\qquad s<-\frac{x\,(L-h)}{H+h}.$$

Now $L/H>(L-h)/(H+h)$. For $x>0$ the first condition is therefore the stricter one, and for $x<0$ the second.

Under the lip, the profile is that of Problem 2 without change. On the open side, (5) holds with $H$ replaced by $H+h$ and $L$ by $L-h$ in (2). For a centred source the penumbra then has the width

$$w_h=\frac{D}{2}\left(\frac{H}{L}+\frac{H+h}{L-h}\right). \tag{15}$$

The wall stands at positive $x$, so the lower edge governs its exposure too. Condition (12) is unchanged, provided that $H$ is read as the height of the underside of the lip.

> **Margin: the film that grows on the mask.** Drop premise 3, but let the original lip stay in place. A deposit of any shape can end a straight ray earlier, and it cannot open a ray that was closed. Condition (12) thus remains sufficient for a bare wall throughout the deposition. The profile (5) was derived for the bare mask and keeps premise 3.

### Problem 8. Niobium over a lip

Niobium is evaporated from a disc of diameter $D=$ 8 mm at $L=$ 700 mm over a lip of height $H=$ 500 nm. Premises 1 to 4 are assumed for this deposition. The results are those of the model, and no material constant of niobium enters them.

(a) Find the edge profile for a lip on the axis of the source, and its width if the lip has an assumed thickness $h=$ 100 nm.

(b) Find the undercut needed on the axis, at assumed offsets of 10 mm and 25 mm, and at the rim of a pattern of assumed radius $R=$ 50 mm. Bound the error of the profile (5).

(c) Decide whether an assumed undercut $U=$ 30 nm gives clean lift-off over the whole pattern.

**Solution.** (a) By (3) the penumbra is $w=$ 5.71 nm wide. With $X=0$ it is centred below the edge, and (5) gives:

| $u$ | $x$ (nm) | $f$ |
|---|---|---|
| $-1$ | −2.86 | 1 |
| $-1/2$ | −1.43 | 0.804 |
| $0$ | 0 | 1/2 |
| $1/2$ | 1.43 | 0.196 |
| $1$ | 2.86 | 0 |

The thickness falls from $9/10$ to $1/10$ of its full value over $u_1w=$ 3.93 nm. The steepest tangent spans $\pi w/4=$ 4.49 nm. With the thick lip, (15) gives $w_h=$ 6.29 nm, and the added width lies on the open side.

If the stated distance were counted from the floor, $L$ would be replaced by $L-H$. The width $w$ and the undercuts below would rise by the fraction $H/(L-H)=$ 7.1 × 10⁻⁷.

(b) Equation (12) gives the following values. In each row $U_{\min}$ is the shift plus the half-width $w/2$.

| $\lvert X\rvert$ (mm) | shift $H\lvert X\rvert/L$ (nm) | $U_{\min}$ (nm) |
|---|---|---|
| 0 | 0 | 2.86 |
| 10 | 7.14 | 10 |
| 25 | 17.9 | 20.7 |
| 50 | 35.7 | 38.6 |

The rim needs $1+2R/D=$ 13.5 times the undercut that suffices on the axis, although the penumbra of the thin lip has the same width in both places.

For the lip on the axis, in the cross-section through the axis of the source, $d\le w/2<D/2$ across the penumbra, and (6) gives $|F-f|<$ 6.5 × 10⁻⁵. For any lip in the pattern, the points of the penumbra have $d\le R+U_{\min}$, with $U_{\min}$ taken at the rim. There (6) gives $|F-f|<$ 8.2 × 10⁻⁴.

(c) The undercut of 30 nm is smaller than the 38.6 nm needed at the rim. By (14) it clears lips of all directions inside the radius $R_c=$ 38 mm.

At the rim, the outer wall has $X=-R$. Its foot lies at $u=$ -2.0 by (2), on the open side of the shoulder, so the floor film runs into the wall at full thickness. By (11) the wall is coated up to $z_w=$ 111 nm above the floor, and lift-off there is not clean.

By (13), clean lift-off of the whole pattern is obtained, for example, with an undercut above 38.6 nm at the given distance or, with the undercut kept at 30 nm, a source distance above $H(R+D/2)/U=$ 900 mm.